# Phase-Rule Freedom in GaAs Melt Growth under Fixed Arsenic Pressure

**Q.** I grow GaAs in a sealed ampoule. A cooler arsenic source holds the arsenic pressure over the crystal and its melt. Can I still choose the growth temperature, or the melt composition, over some continuous range?

**A.** Not while crystal, melt and vapour are in equilibrium with one another. Count what can vary. Temperature $T$ and pressure $p$ are common to all phases. With $C$ components, each of $\Phi$ phases has $C-1$ independent composition variables, which makes $2+\Phi(C-1)$ variables. Each component must have the same chemical potential in every phase, which gives $C(\Phi-1)$ equations. The difference is the number of freedoms:

$$F=2+\Phi(C-1)-C(\Phi-1)=C-\Phi+2 .$$

Gallium and arsenic are two components, and there are three phases, so $F=2-3+2=1$. Holding the arsenic pressure is one further equation, and it leaves zero.

**Q.** The vapour contains both As$_4$ and As$_2$. Isn't that an extra component? And isn't my arsenic source a fourth phase?

**A.** Neither changes the count. The second molecule adds one partial pressure, but the reaction As$_4\rightleftharpoons 2$As$_2$ adds one equation.

The source is at a different temperature from the melt, so it is not a phase of the same equilibrium. It is a separate system of one component and two phases, with $F=1-2+2=1$: its temperature sets its vapour pressure. The connecting gas passes that pressure on to the melt, provided the source is the coldest place where arsenic can condense. Your one control is therefore the source temperature.

**Q.** Counting equations assumes that they are independent. Can you show that temperature and composition really are pinned?

**A.** Use the Gibbs–Duhem relation, which holds within each phase:

$$S\,dT-V\,dp+n_{\rm Ga}\,d\mu_{\rm Ga}+n_{\rm As}\,d\mu_{\rm As}=0 .$$

Let $x$ be the atomic fraction of arsenic in the melt. Take one mole of crystal GaAs, and an amount of melt containing one mole of Ga and $x/(1-x)$ moles of As. Treat the vapour as pure arsenic for now. Making the melt from the crystal requires

$$\nu=\frac{x}{1-x}-1=\frac{2x-1}{1-x}$$

moles of arsenic atoms from the vapour. A negative $\nu$ means that arsenic is released.

Now take the melt relation, subtract the crystal relation, and subtract $\nu$ times the vapour relation. The gallium terms cancel because $1-1=0$. The arsenic terms cancel because $x/(1-x)-1-\nu=0$. What remains is

$$\Delta S\,dT=\Delta V\,dp ,$$

where $\Delta S$ and $\Delta V$ belong to the reaction GaAs + $\nu$As(vapour) → melt.

Hold the pressure, so $dp=0$. If $\Delta S\neq0$, then $dT=0$. With both zero, the vapour relation gives $d\mu_{\rm As}=0$. In a stable melt $\mu_{\rm As}$ rises with $x$ at fixed $T$ and $p$, so $dx=0$ as well. The exception, $\Delta S=0$, needs separate treatment.

**Q.** What are the actual values at 760 Torr?

**A.** That needs a model. Let the melt be a regular solution with interaction energy $\Omega$, and measure chemical potentials from the pure liquid elements:

$$\mu_{\rm As}=RT\ln x+\Omega(1-x)^2,\qquad \mu_{\rm Ga}=RT\ln(1-x)+\Omega x^2 .$$

Take the crystal as exactly stoichiometric, with congruent melting temperature $T_m$ and constant entropy of fusion $\Delta S_f$ per mole of GaAs. Neglect the effect of pressure on the condensed phases. At $x=\tfrac12$ the two melt potentials add to $-RT\ln4+\Omega/2$. The crystal lies below this by the Gibbs energy of fusion:

$$g_c=-RT\ln4+\frac{\Omega}{2}-\Delta S_f(T_m-T).$$

Equilibrium requires $\mu_{\rm Ga}+\mu_{\rm As}=g_c$. Moving the first two terms of $g_c$ to the left gives

$$RT\ln[4x(1-x)]+\Omega\left[(1-x)^2+x^2-\tfrac12\right]=-\Delta S_f(T_m-T).$$

The square bracket is $2x^2-2x+\tfrac12=2(x-\tfrac12)^2$. Collecting the terms in $T$ yields

$$T(x)=\frac{\Delta S_fT_m+2\Omega(x-\frac12)^2}{\Delta S_f-R\ln[4x(1-x)]}.$$

For an ideal gas, four arsenic atoms in the melt balance one As$_4$ molecule: $4\mu_{\rm As}=RT\ln(p_4/p_4^\circ)$. Here $p_4^\circ(T)$ is the As$_4$ pressure over pure liquid arsenic. With activity $a=\exp(\mu_{\rm As}/RT)$ and dissociation constant $K(T)$,

$$p_4=a^4p_4^\circ,\qquad p_2=\sqrt{Kp_4},\qquad P=p_4+p_2 .$$

Both $T$ and $P$ are now functions of $x$ alone. This is the one-dimensional coexistence curve, and a chosen $P$ picks points on it.

I use round parameters: $T_m=1510$ K, $\Delta S_f=70$ J/(mol K), $\Omega=-30$ kJ/mol. At $T_m$, $p_4^\circ=110\,000$ Torr and $K=170$ Torr. They vary with temperature as $\exp[-(H/R)(1/T-1/T_m)]$, with $H_4=50$ kJ/mol for vaporization to As$_4$ and $H_D=230$ kJ/mol for its dissociation.

Solving $P(x)=760$ Torr numerically gives $x=0.48437$. Then $(x-\tfrac12)^2=2.443\times10^{-4}$, and

$$T=\frac{105700-14.7}{70+0.0081}\ {\rm K}=1509.6\ {\rm K},$$

or about 1236 °C. The activity is $a=0.2566$, which gives $p_4=476$ Torr and $p_2=284$ Torr, adding to 760 Torr. A direct minimization of the Gibbs energy of melt plus exchanged vapour, compared with that of the crystal, gives the same temperature, 1509.615 K, without using the formula for $T(x)$.

**Q.** Suppose I simply set the furnace 1 K hotter and leave the arsenic pressure alone?

**A.** If the whole charge is at that temperature, you lose a phase. At fixed pressure, the Gibbs energy of turning crystal into melt changes with temperature as $-\Delta S$. At coexistence this energy is zero, so $\Delta S=\Delta H/T$. Here $\Delta H=107.7$ kJ/mol, so the slope is about $-71$ J/(mol K). The computed energies are $+71.3$ J/mol at 1 K below coexistence and $-71.4$ J/mol at 1 K above. Below, the melt crystallizes; above, the crystal melts. This order holds wherever $\Delta H>0$, as here; a case with the opposite sign appears below. Once one of them is gone, two phases remain, $F=2$, and temperature is free again at fixed pressure.

In a furnace with a temperature gradient, a changed setting can instead move the interface to the place where the temperature is right. You then choose the position of the interface, not its equilibrium temperature.

**Q.** How strongly does the pressure steer the temperature?

**A.** Neglect the condensed volumes beside that of the gas. This is safe in the example, but fails very close to $x=\tfrac12$, where $\nu$ vanishes and almost no gas is exchanged. If the vapour has $n$ molecules per arsenic atom, then $\Delta V=-\nu nRT/P$. Insert this and $\Delta S=\Delta H/T$ into $dP/dT=\Delta S/\Delta V$, and divide by $P$:

$$\frac{d\ln P}{dT}=-\frac{\Delta H}{\nu nRT^2}.$$

The enthalpy follows from the model. The melt contributes $\Omega x(1-x)/(1-x)=\Omega x$, and the crystal has $\Omega/2-\Delta S_fT_m$. With $h_v$ the vapour enthalpy per mole of arsenic atoms,

$$\Delta H=\Omega(x-\tfrac12)+\Delta S_fT_m-\nu h_v,\qquad h_v=\frac{p_4H_4+p_2(H_4+H_D)/2}{4p_4+2p_2}.$$

In the example $\nu=-0.0606$, $n=760/(4\times476.2+2\times283.8)=0.307$ and $h_v=25.7$ kJ/mol. Thus $\Delta H=0.47+105.7+1.56=107.7$ kJ/mol, and the slope is $0.305$ K$^{-1}$. Finite differences along the coexistence curve give the same value.

Near congruent melting, write $\delta=x-\tfrac12$. Since $\ln(1-4\delta^2)\approx-4\delta^2$, expanding $T(x)$ to second order gives

$$T\approx T_m-\frac{4RT_m-2\Omega}{\Delta S_f}\,\delta^2 .$$

Temperature is therefore stationary in composition at $x=\tfrac12$, which the model reaches at 958 Torr. Pressure control there is mainly control of composition. For a source at 890 K with a sublimation enthalpy of 140 kJ per mole of As$_4$, warming it by 1 K raises $P$ from 760 to 776 Torr. That shifts $x$ by $+0.0014$ but $T$ by only $+0.07$ K.

**Q.** Does each pressure then give one unique growth state?

**A.** No. Zero continuous freedom means isolated solutions, and their number can vary. Within $0.05\le x\le0.95$ the model gives:

| $P$ (Torr) | $T$ (K) | $x$ |
|---:|---:|---:|
| 100 | 1481.0 | 0.365 |
| 760 | 1509.6 | 0.484 |
| 5000 | 1483.0 | 0.630 |
| 24000 | 1302 | 0.849 |
| 24000 | 1166 | 0.930 |
| 30000 | none | none |

On the arsenic-rich side two effects compete. More arsenic in the melt raises its activity, but the coexistence temperature falls, and that lowers $p_4^\circ$. The pressure passes through a maximum of about 25 600 Torr at $x=0.893$ and 1237 K.

This is the exception $\Delta S=0$, since $dP/dT=0$ requires $\Delta H=0$. Melting the crystal still absorbs 105.7 kJ/mol, but with $\nu=7.33$ the condensing vapour releases $\nu h_v=93.9$ kJ/mol, and the mixing term $\Omega(x-\tfrac12)$ releases the other 11.8 kJ/mol. Beyond the maximum $\Delta H$ is negative: at the 1166 K state, cooling at fixed pressure dissolves the crystal and heating grows it. To first order, $dP=0$ no longer forbids motion along the curve. Yet the pressure is lower on both sides of the maximum, so holding $P$ at its maximum still selects an isolated point. What fails is control: a small drop in pressure there produces a disproportionately large change in $T$ and $x$, and a small rise leaves no state in which all three phases coexist.

**Q.** My puller also contains inert gas, and the melt may be doped. Does that restore a freedom?

**A.** Formally, yes. Inert gas makes $C=3$ and $F=2$. Fixing the arsenic partial pressure leaves one freedom, the total pressure; fixing that too leaves none. The remaining freedom is weak. With arsenic held at 760 Torr, raising the total pressure from 760 to 15 200 Torr shifts $T$ by $-0.09$ K and $x$ by $-0.0004$. This estimate uses an atomic volume of 13 cm³/mol in the melt and a volume change on melting of $-2.5$ cm³ per mole of GaAs.

A dopant likewise adds its concentration as a freedom. A melt fraction of $10^{-4}$, with none entering the crystal, shifts $T$ by $-0.03$ K.

A liquid encapsulant that blocks arsenic exchange is a larger change. The vapour no longer sets $\mu_{\rm As}$ in the melt. Crystal and melt alone have $F=2-2+2=2$, so one freedom survives at fixed total pressure. The starting melt composition then sets the temperature at which growth begins, through $T(x)$. If the melt is not at $x=\tfrac12$, removing stoichiometric crystal moves $x$ further from $\tfrac12$, and the coexistence temperature falls as growth proceeds.

**Q.** How far should I trust these numbers for real GaAs?

**A.** The parameters are rough values chosen for the regime of GaAs melt growth, where melting occurs near 1500 K under an arsenic pressure of order one atmosphere. They are not an assessed phase diagram. At 760 Torr, taking $\Omega=-25$ kJ/mol, with the other parameters held, moves the state to 1507.7 K and $x=0.460$. Other parameters matter too: an error in $T_m$ shifts $T$ almost one for one, and doubling or halving $p_4^\circ$ moves the state to 1505.9 K and $x=0.449$, or to 1509.1 K and $x=0.524$. The model therefore does not decide whether the real melt at 760 Torr is rich in gallium or in arsenic: the state reaches $x=\tfrac12$ if $p_4^\circ$ is 25% lower, or if $\Omega=-33.5$ kJ/mol. Past that point $\nu$, the slope $d\ln P/dT$ and the response of $T$ to a warmer source all change sign. Real crystals also contain defects; a fraction of $10^{-4}$ raises $T$ by about 0.02 K. Gallium vapour, at 0.06 Torr, shifts it by less than 0.001 K. If the second virial coefficient of the vapour has a size of about 200 cm³/mol, which is an assumed value, gas non-ideality is roughly 0.2% at 760 Torr but 6 to 7% at 24 000 Torr, so the high-pressure states are illustrative. They also depend strongly on the parameters: the pressure maximum moves to about 28 400 Torr for $\Omega=-25$ kJ/mol, and to about 18 000 Torr if $p_4^\circ$ is 30% lower.

Real growth also breaks the assumption of equilibrium. A moving interface needs some undercooling, and each kelvin of it puts the interface one kelvin below the calculated temperature. A melt that exchanges arsenic slowly can likewise hold another composition for a time. Such departures depend on growth rate and transport; they are not additional equilibrium freedoms. The remaining computed values are in the numerical output below.

## Computed results

```
Tm 1510 K; fusion entropy 70 J/(mol K)
melt interaction -30 kJ/mol
As4 over liquid As at Tm 110000 Torr; H 50 kJ/mol
As4/As2 constant at Tm 170 Torr; H 230 kJ/mol
Ga over liquid Ga at Tm 0.2 Torr; H 260 kJ/mol
reservoir 890 K at 760 Torr; H 140 kJ/mol
freedoms, no inert gas: 1; As pressure fixed: 0
freedoms, inert gas: 2; As fixed: 1; total also: 0
example: P 760 Torr, T 1509.615 K, x 0.48437
example: As4 476.2 Torr, As2 283.8 Torr
T from Gibbs minimization 1509.615 K
melt minus crystal at T-1 K: 71.3 J/mol
melt minus crystal at T+1 K: -71.4 J/mol
example reaction enthalpy 107.73 kJ/mol
dlnP/dT: formula 0.30510, difference 0.30510 1/K
congruent state: P 957.6 Torr, T 1510.0 K, x 0.5
state at 100 Torr: T 1480.96 K, x 0.3648
state at 5000 Torr: T 1483.00 K, x 0.6304
state at 24000 Torr: T 1301.95 K, x 0.8493
state at 24000 Torr: T 1165.88 K, x 0.9297
states at 30000 Torr: 0
maximum: P 25623 Torr, T 1236.6 K, x 0.8928
least singular value: example 3.21e-01, maximum 7.52e-10
scan end x 0.95: T 1116.2 K; As triple 1090 K
reservoir +1 K: P 776.3 Torr, dx +0.00142, dT +0.0665 K
inert case total 15200 Torr
atomic melt volume 13.0 cm3/mol
GaAs melting volume -2.5 cm3/mol
Ga vapour: dT -0.00025 K, dx -0.000005
inert gas: dT -0.08895 K, dx -0.000405
defects 1e-4: dT +0.01759 K, dx -0.000007
dopant 1e-4: dT -0.03411 K, dx +0.000035
Ga partial pressure 0.0586 Torr
interaction -25 kJ/mol: T 1507.71 K, x 0.4601
rough virial coefficient size 200 cm3/mol
gas non-ideality at 760 Torr: 0.161 percent
gas non-ideality at 24000 Torr: 5.912 percent
```
